# The worst correlation length for roughness scattering in a two-dimensional channel: a program that tests the result

```python
"""
Result under test: for a 2D electron gas at T = 0 scattered by V = F*h(r), with
<h(r)h(0)> = D^2 exp(-r^2/L^2), F constant and no screening, the transport rate
    hbar/tau = pi (F D)^2 g(a) / EF,   g(a) = a exp(-a) [I0(a) - I1(a)],
    a = (kF L)^2 / 2,
has, as a function of L at fixed kF, a single maximum at kF L = 1.26.
Symbols: h interface height, D rms height, L correlation length, F coupling
(energy per length), kF Fermi wavenumber, EF Fermi energy, I0 and I1 modified
Bessel functions. Example units: eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ive, iv, j0

# ---------- general functions ----------
N_ANGLE = 2000
THETA = (np.arange(N_ANGLE) + 0.5) * np.pi / N_ANGLE
TRANSPORT = 1 - np.cos(THETA)


def spectrum(q, length):
    """Power spectrum of the roughness for unit rms height."""
    return np.pi * length**2 * np.exp(-(q * length)**2 / 4)


def angular_integral(k, length, weight=TRANSPORT):
    """Integral over the full circle of spectrum times weight."""
    q = 2 * k * np.sin(THETA / 2)
    return 2 * np.pi / N_ANGLE * np.sum(spectrum(q, length) * weight)


def g_direct(x):
    """EF*(hbar/tau)/(pi F^2 D^2) from the angular integral, x = kF L."""
    return angular_integral(1.0, x) / (4 * np.pi**2)


def g_bessel(a):
    return a * (ive(0, a) - ive(1, a))


# ---------- spectrum from the correlation function ----------
for q in (0.0, 0.7, 2.0, 3.5):
    hankel = quad(lambda r: 2*np.pi*r*j0(q*r)*np.exp(-r*r/1.69), 0, 12)[0]
    assert abs(hankel - spectrum(q, 1.3)) < 1e-7

# ---------- Bessel form against the angular integral ----------
for x in (0.1, 0.8, 1.26, 3.0, 12.0):
    assert abs(g_direct(x) / g_bessel(x*x/2) - 1) < 1e-8

# ---------- golden rule as a sum over plane waves (hbar = m = k = 1) ----------
step, sigma, x_test = 0.01, 0.03, 1.3
axis = np.arange(-1.6, 1.6, step) + step / 2
kx, ky = np.meshgrid(axis, axis)
k_out = np.hypot(kx, ky)
delta = np.exp(-((k_out**2 - 1)/2/sigma)**2/2) / (sigma*np.sqrt(2*np.pi))
terms = spectrum(np.hypot(kx - 1, ky), x_test) * (1 - kx/k_out) * delta
rate_sum = 2*np.pi * np.sum(terms) * (step/(2*np.pi))**2
rate_formula = np.pi * g_bessel(x_test**2/2) / 0.5
# the finite broadening leaves an error of order sigma squared
assert abs(rate_sum / rate_formula - 1) < 5e-3

# ---------- linear Boltzmann equation solved on the Fermi circle ----------
angles = 2*np.pi*np.arange(200)/200
q_pair = 2*np.abs(np.sin((angles[:, None] - angles[None, :])/2))
jump = spectrum(q_pair, x_test) / (2*np.pi) * (2*np.pi/200)
collision = np.diag(jump.sum(axis=1)) - jump
response = np.linalg.lstsq(collision, np.cos(angles), rcond=None)[0]
response -= response.mean()
assert np.allclose(response, np.cos(angles)/rate_formula, atol=1e-8)

# ---------- the maximum ----------
a_peak = brentq(lambda a: iv(1, a)/iv(0, a) - 1 + 1/(2*a), 0.55, 2)
x_peak = np.sqrt(2*a_peak)
search = minimize_scalar(lambda x: -g_direct(x), bounds=(0.3, 4),
                         method='bounded', options={'xatol': 1e-9})
assert abs(search.x - x_peak) < 1e-5
assert abs(x_peak - 1.26) < 0.005
g_peak = -search.fun
assert abs(g_peak - ive(0, a_peak)/2) < 1e-9

scan = np.logspace(-2, 2, 500)
slopes = np.sign(np.diff([g_direct(x) for x in scan]))
assert slopes[0] > 0 and slopes[-1] < 0
assert np.count_nonzero(np.diff(slopes)) == 1


def bessel_ratio(a):
    return ive(1, a)/ive(0, a)


def crossing_function(a):
    return 2*a*(1 - bessel_ratio(a))


for a in (0.2, a_peak, 2.0, 9.0):
    numeric = (crossing_function(a+1e-5) - crossing_function(a-1e-5))/2e-5
    assert abs(numeric - 2 + crossing_function(a)*(1+bessel_ratio(a))) < 1e-7

# ---------- limits, fixed length, total rate, other convention ----------
assert abs(g_direct(0.03)/(0.03**2/2) - 1) < 2e-3
assert abs(g_direct(60.0)*2*np.sqrt(np.pi)*60 - 1) < 2e-3
fixed_length = [angular_integral(k, 1.0) for k in np.linspace(0.05, 20, 200)]
assert np.all(np.diff(fixed_length) < 0)
total_rate = [angular_integral(1.0, x, 1.0) for x in scan]
assert np.all(np.diff(total_rate) > 0)


def g_other_convention(length):
    q = 2*np.sin(THETA/2)
    power = 2*np.pi*length**2*np.exp(-(q*length)**2/2)
    return np.sum(power*TRANSPORT)


x_other = minimize_scalar(lambda s: -g_other_convention(s), bounds=(0.2, 3),
                          method='bounded', options={'xatol': 1e-9}).x
assert abs(x_other*np.sqrt(2) - x_peak) < 1e-5
x_low = brentq(lambda x: g_direct(x) - 0.9*g_peak, 0.1, x_peak)
x_high = brentq(lambda x: g_direct(x) - 0.9*g_peak, x_peak, 10)

# ---------- example: silicon inversion channel, rough typical inputs ----------
mass, mass_z, mass_z_other, valleys = 0.19, 0.916, 0.19, 2
density, depletion, height = 0.05, 0.01, 0.3        # nm^-2, nm^-2, nm
eps_si, eps_ox = 11.7, 3.9
HB2_M0 = const.hbar**2/const.m_e/const.e*1e18       # eV nm^2
E2_EPS0 = const.e/const.epsilon_0*1e9               # eV nm
KB = const.k/const.e                                # eV/K

k_fermi = np.sqrt(2*np.pi*density/valleys)
e_fermi = HB2_M0*k_fermi**2/(2*mass)
coupling = E2_EPS0/eps_si*(depletion + density/2)   # eV/nm
length_peak = x_peak/k_fermi


def rate_energy(length, weight=TRANSPORT):
    """hbar/tau in eV from the angular integral."""
    return (mass/(2*np.pi*HB2_M0)*(coupling*height)**2
            * angular_integral(k_fermi, length, weight))


def lifetime(energy_width):
    return const.hbar/(energy_width*const.e)


def mobility(tau):
    return 1e4*const.e*tau/(mass*const.m_e)


rate_peak = rate_energy(length_peak)
assert abs(rate_peak*e_fermi/(np.pi*g_peak*(coupling*height)**2) - 1) < 1e-8

# ---------- coupling from a moved wall in the self-consistent well ----------
z = np.linspace(0, 20, 1001)
dz = z[1] - z[0]


def bound_states(potential, m_z, count, wall=0):
    """Lowest levels with a hard wall at grid point number wall."""
    hop = HB2_M0/(2*m_z*dz**2)
    inner = potential[wall+1:-1]
    return eigh_tridiagonal(inner + 2*hop, -hop*np.ones(len(inner)-1),
                            select='i', select_range=(0, count-1))


profile = z**2*np.exp(-1.8*z)
profile /= trapezoid(profile, z)
for _ in range(100):
    beyond = 1 - cumulative_trapezoid(profile, z, initial=0)
    force = E2_EPS0/eps_si*(depletion + density*beyond)
    potential = cumulative_trapezoid(force, z, initial=0)
    levels, states = bound_states(potential, mass_z, 2)
    new = np.zeros_like(z)
    new[1:-1] = states[:, 0]**2/dz
    change = np.max(np.abs(new - profile))
    profile = 0.5*profile + 0.5*new
assert change < 1e-8
e_wall = [bound_states(potential, mass_z, 1, j)[0][0] for j in range(3)]
coupling_wall = (-3*e_wall[0] + 4*e_wall[1] - e_wall[2])/(2*dz)
assert abs(coupling_wall/coupling - 1) < 0.01
gap_subband = levels[1] - levels[0]
gap_valley = bound_states(potential, mass_z_other, 1)[0][0] - levels[0]
assert min(gap_subband, gap_valley) > e_fermi
mean_depth = trapezoid(z*profile, z)

# ---------- static screening, constant response for q up to 2 kF ----------
zs, ps = z[::5], profile[::5]
ps = ps/np.sum(ps)
apart, together = np.abs(zs[:, None]-zs[None, :]), zs[:, None]+zs[None, :]
ratio_eps = eps_ox/eps_si


def form_factor(q):
    kernel = ((1+ratio_eps)*np.exp(-q*apart)
              + (1-ratio_eps)*np.exp(-q*together))/2
    return ps @ kernel @ ps


q_nodes = np.linspace(0, 2*k_fermi, 40)
form = CubicSpline(q_nodes, [form_factor(q) for q in q_nodes])
states_per_area = valleys*mass/(np.pi*HB2_M0)
q_screen = E2_EPS0*states_per_area/(eps_si + eps_ox)
q_theta = 2*k_fermi*np.sin(THETA/2)
dielectric = 1 + q_screen*form(q_theta)/q_theta
screened_weight = TRANSPORT/dielectric**2
length_screened = minimize_scalar(
    lambda s: -rate_energy(s, screened_weight), bounds=(0.3, 12),
    method='bounded').x
rate_screened = rate_energy(length_peak, screened_weight)
assert rate_screened < rate_peak and length_screened < length_peak


# ---------- temperature at fixed density, one subband ----------
def thermal_mobility(length, temperature):
    kt = KB*temperature
    chem = e_fermi + kt*np.log(-np.expm1(-e_fermi/kt))
    u = np.linspace(max(-chem/kt, -40), 40, 4001)
    energy = np.maximum(chem + kt*u, 0)
    a = mass*energy/HB2_M0*length**2
    width = (np.pi*mass/HB2_M0*(coupling*height*length)**2
             * (ive(0, a) - ive(1, a)))
    weight = energy/(4*np.cosh(u/2)**2)
    return mobility(trapezoid(lifetime(width)*weight, u)/trapezoid(weight, u))


mob_peak = mobility(lifetime(rate_peak))
mob_4, mob_300 = (thermal_mobility(length_peak, t) for t in (4, 300))
assert abs(mob_4/mob_peak - 1) < 0.01
length_300 = minimize_scalar(lambda s: thermal_mobility(s, 300),
                             bounds=(0.5, 20), method='bounded').x

# ---------- slope, oxide field and tunnelling ----------
slope = height*np.sqrt(quad(
    lambda q: q**3*spectrum(q, length_peak)/(2*np.pi), 0, 15/length_peak)[0])
oxide_field = E2_EPS0/eps_ox*(depletion + density)   # V/nm
barrier, mass_oxide = 3.0, 0.5                       # rough typical values
tunnel_exponent = 2*quad(
    lambda s: np.sqrt(2*mass_oxide*max(barrier-oxide_field*s, 0)/HB2_M0),
    0, barrier/oxide_field)[0]

# ---------- output ----------
print(f"a at peak: {a_peak:.5f}")
print(f"I0, I1 at peak: {iv(0, a_peak):.5f}, {iv(1, a_peak):.5f}")
print(f"kF*L at peak: {x_peak:.5f}")
print(f"g at peak: {g_peak:.5f}; pi*g: {np.pi*g_peak:.5f}")
print(f"kF*L where g is 90% of peak: {x_low:.3f} and {x_high:.3f}")
print(f"kF*L at peak for exp(-r^2/2L^2): {x_other:.4f}")
for x in (0.5, 1.0, 2.0, 5.0):
    print(f"g at kF*L = {x:.1f}: {g_direct(x):.5f}")
print(f"plane-wave sum / formula: {rate_sum/rate_formula:.5f}")
print("Silicon channel, inputs:")
print(f"in-plane mass {mass} m0, valleys {valleys}")
print(f"normal mass {mass_z} m0; other valleys {mass_z_other} m0")
print(f"electron density: {density*1e14:.2e} cm^-2")
print(f"depletion density: {depletion*1e14:.2e} cm^-2")
print(f"rms height: {height} nm")
print(f"relative permittivity Si, oxide: {eps_si}, {eps_ox}")
print("Results:")
print(f"kF: {k_fermi:.4f} nm^-1")
print(f"EF: {e_fermi*1e3:.2f} meV")
print(f"coupling F: {coupling*1e3:.2f} meV/nm")
print(f"effective field F/e: {coupling*10:.3f} MV/cm")
print(f"coupling from moved wall: {coupling_wall*1e3:.2f} meV/nm")
print(f"F times rms height: {coupling*height*1e3:.2f} meV")
print(f"L at peak: {length_peak:.3f} nm")
print(f"hbar/tau at peak: {rate_peak*1e3:.3f} meV")
print(f"tau at peak: {lifetime(rate_peak)*1e15:.1f} fs")
print(f"mobility at peak: {mob_peak:.0f} cm2/Vs")
for s in (1.0, 2.0, 5.0, 10.0, 20.0):
    w = rate_energy(s)
    print(f"L={s:.0f} nm: hbar/tau {w*1e3:.3f} meV, "
          f"mobility {mobility(lifetime(w)):.0f} cm2/Vs")
print("Neglected effects:")
print(f"screening wavenumber: {q_screen:.3f} nm^-1")
print(f"dielectric function at 2kF: {dielectric[-1]:.3f}")
print(f"screened/unscreened rate at L peak: {rate_screened/rate_peak:.4f}")
print(f"screened peak: L {length_screened:.3f} nm, "
      f"kF*L {length_screened*k_fermi:.3f}")
print(f"kT/EF at 4 K, 300 K: {KB*4/e_fermi:.4f}, {KB*300/e_fermi:.3f}")
print(f"mobility at 4 K, 300 K: {mob_4:.0f}, {mob_300:.0f} cm2/Vs")
print(f"L of lowest mobility at 300 K: {length_300:.2f} nm")
print(f"gap to next subband: {gap_subband*1e3:.1f} meV")
print(f"gap to other valleys: {gap_valley*1e3:.1f} meV")
print(f"mean electron depth: {mean_depth:.2f} nm")
print(f"hbar/(tau EF) at peak: {rate_peak/e_fermi:.3f}")
print(f"kF times mean free path: {2*e_fermi/rate_peak:.2f}")
print(f"rms interface slope at L peak: {slope:.3f}")
print(f"share of F from the electron-density term: {density/2/(depletion+density/2):.3f}")
print(f"oxide field: {oxide_field*10:.2f} MV/cm")
print(f"rough barrier {barrier} eV, oxide mass {mass_oxide} m0")
print(f"tunnelling exponent: {tunnel_exponent:.1f}")
print("all assertions hold")
```

Running it gives:

```
a at peak: 0.78998
I0, I1 at peak: 1.16221, 0.42661
kF*L at peak: 1.25696
g at peak: 0.26374; pi*g: 0.82855
kF*L where g is 90% of peak: 0.959 and 1.618
kF*L at peak for exp(-r^2/2L^2): 0.8888
g at kF*L = 0.5: 0.10384
g at kF*L = 1.0: 0.24431
g at kF*L = 2.0: 0.18648
g at kF*L = 5.0: 0.05826
plane-wave sum / formula: 1.00070
Silicon channel, inputs:
in-plane mass 0.19 m0, valleys 2
normal mass 0.916 m0; other valleys 0.19 m0
electron density: 5.00e+12 cm^-2
depletion density: 1.00e+12 cm^-2
rms height: 0.3 nm
relative permittivity Si, oxide: 11.7, 3.9
Results:
kF: 0.3963 nm^-1
EF: 31.50 meV
coupling F: 54.13 meV/nm
effective field F/e: 0.541 MV/cm
coupling from moved wall: 54.13 meV/nm
F times rms height: 16.24 meV
L at peak: 3.171 nm
hbar/tau at peak: 6.937 meV
tau at peak: 94.9 fs
mobility at peak: 878 cm2/Vs
L=1 nm: hbar/tau 1.838 meV, mobility 3316 cm2/Vs
L=2 nm: hbar/tau 5.225 meV, mobility 1166 cm2/Vs
L=5 nm: hbar/tau 4.967 meV, mobility 1227 cm2/Vs
L=10 nm: hbar/tau 1.975 meV, mobility 3085 cm2/Vs
L=20 nm: hbar/tau 0.948 meV, mobility 6430 cm2/Vs
Neglected effects:
screening wavenumber: 1.841 nm^-1
dielectric function at 2kF: 1.987
screened/unscreened rate at L peak: 0.1671
screened peak: L 2.869 nm, kF*L 1.137
kT/EF at 4 K, 300 K: 0.0109, 0.821
mobility at 4 K, 300 K: 879, 3054 cm2/Vs
L of lowest mobility at 300 K: 1.95 nm
gap to next subband: 52.9 meV
gap to other valleys: 52.8 meV
mean electron depth: 1.54 nm
hbar/(tau EF) at peak: 0.220
kF times mean free path: 9.08
rms interface slope at L peak: 0.189
share of F from the electron-density term: 0.714
oxide field: 2.78 MV/cm
rough barrier 3.0 eV, oxide mass 0.5 m0
tunnelling exponent: 90.2
all assertions hold
```
